# Two noncollinear extensions of GGA functionals: projection and Scalmani--Frisch invariants: verification in Python

```python
"""Noncollinear PBE: projected (P) versus Scalmani-Frisch (SF) invariants.
Tests: own PBE vs libxc; collinear limit; potentials and torque vs finite differences
of the quadrature energy (with SF sheet terms); near-collinear node; hedgehog zero;
second-order energy at m = 0.  Hartree atomic units."""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf.dft import libxc

pi = np.pi
EV = physical_constants['Hartree energy in eV'][0]
BETA, GAM, KAP = 0.06672455060314922, (1 - np.log(2)) / pi**2, 0.804
MU = BETA * pi**2 / 3

def out(label, val, unit=""):
    print(label + " = " + " ".join("%.6g" % v for v in np.atleast_1d(val)) + " " + unit)

def pw(rs, A, a1, b1, b2, b3, b4):
    q = np.sqrt(rs)
    return -2*A*(1 + a1*rs)*np.log(1 + 1/(2*A*(b1*q + b2*rs + b3*rs*q + b4*rs*rs)))

def F(n, s, gnn, gnm, gmm):
    """Collinear PBE energy per volume in the variables n, s and the three gammas."""
    ex = 0
    for sg in (1, -1):
        rho, sig = n + sg*s, gnn + gmm + 2*sg*gnm
        p = sig / (4*(3*pi**2)**(2/3) * rho**(8/3))
        ex = ex - 0.375*(3/pi)**(1/3)*rho**(4/3)*(1 + KAP - KAP/(1 + MU*p/KAP))
    rs, z = (3/(4*pi*n))**(1/3), s/n
    e0 = pw(rs, 0.0310907, 0.21370, 7.5957, 3.5876, 1.6382, 0.49294)
    e1_ = pw(rs, 0.01554535, 0.20548, 14.1189, 6.1977, 3.3662, 0.62517)
    ac = -pw(rs, 0.0168869, 0.11125, 10.357, 3.6231, 0.88026, 0.49671)
    fz = ((1 + z)**(4/3) + (1 - z)**(4/3) - 2)/(2**(4/3) - 2)
    z4 = z*z*z*z
    ec = e0 + ac*fz*(1 - z4)/1.7099209341613656 + (e1_ - e0)*fz*z4
    phi = ((1 + z)**(2/3) + (1 - z)**(2/3))/2
    t2 = gnn*pi/(16*phi*phi*(3*pi**2*n)**(1/3)*n*n)
    g3 = GAM*phi*phi*phi
    At = BETA/GAM/(np.exp(-ec/g3) - 1)*t2
    return ex + n*(ec + g3*np.log(1 + BETA/GAM*t2*(1 + At)/(1 + At + At*At)))

def dF(a, i):                      # complex-step first derivative
    c = [np.asarray(v, dtype=complex) for v in a]
    c[i] = c[i] + 1e-30j
    return F(*c).imag/1e-30

def d2F(a, i, j, h=1e-6):
    p, m = list(a), list(a)
    p[j], m[j] = p[j] + h, m[j] - h
    return (dF(p, i) - dF(m, i))/(2*h)

def d4(fun, x, h):
    return (fun(x - 2*h) - 8*fun(x - h) + 8*fun(x + h) - fun(x + 2*h))/(12*h)

def lib(n, s, gn, gs):             # collinear libxc: e, F_s, F_nm, F_mm
    ra, rb = np.vstack([(n + s)/2, (gn + gs)/2]), np.vstack([(n - s)/2, (gn - gs)/2])
    exc, vxc = libxc.eval_xc('PBE,PBE', (ra, rb), spin=1, deriv=1)[:2]
    vr, vs = vxc[0], vxc[1]
    return (exc*n, (vr[:, 0] - vr[:, 1])/2, (vs[:, 0] - vs[:, 2])/2,
            (vs[:, 0] - vs[:, 1] + vs[:, 2])/4)

norm = lambda v: np.sqrt((v*v).sum(0))
cross = lambda a, b: np.cross(a, b, axis=0)

def e3(kind, n, gn, m, gm):        # definition of both schemes; gm[spin, space, point]
    s, w = norm(m), np.einsum('ip,aip->ap', gn, gm)
    if kind == 'P':
        gs = np.einsum('ap,aip->ip', m/s, gm)
        return F(n, s, (gn*gn).sum(0), (gn*gs).sum(0), (gs*gs).sum(0))
    return F(n, s, (gn*gn).sum(0), np.sign((m*w).sum(0))*norm(w), (gm*gm).sum((0, 1)))

# 1. libxc, collinear limit of the energy, projection identity, realizability
rng = np.random.default_rng(1)
N = 500
n, gn = rng.uniform(.03, .2, N), rng.normal(0, .05, (3, N))
s, gs = n*rng.uniform(-.8, .8, N), rng.normal(0, .03, (3, N))
ref = lib(n, s, gn, gs)
arg = (n, s, (gn*gn).sum(0), (gn*gs).sum(0), (gs*gs).sum(0))
assert np.allclose(F(*arg), ref[0], rtol=1e-6, atol=0)   # PW92 digits limit agreement
for i, r in zip((1, 3, 4), ref[1:]):
    assert np.allclose(dF(arg, i), r, rtol=1e-5, atol=1e-6)
u = np.array([1., 2., 2.])/3
for kind in ('P', 'SF'):
    assert np.allclose(e3(kind, n, gn, u[:, None]*s, u[:, None, None]*gs), ref[0], rtol=1e-6, atol=0)
m, gm = rng.normal(0, .01, (3, N)) + .02, rng.normal(0, .03, (3, 3, N))
fd_abs = np.array([d4(lambda t: norm(m + t*gm[:, i]), 0., 1e-4) for i in range(3)])
fd_hat = np.array([d4(lambda t: (m + t*gm[:, i])/norm(m + t*gm[:, i]), 0., 1e-4) for i in range(3)])
assert np.allclose(fd_abs, np.einsum('ap,aip->ip', m/norm(m), gm), atol=1e-8)
assert np.allclose((fd_abs**2).sum(0) + norm(m)**2*(fd_hat**2).sum((0, 1)), (gm**2).sum((0, 1)), rtol=1e-6)
assert np.all(norm(np.einsum('ip,aip->ap', gn, gm))**2 <= (gn**2).sum(0)*(gm**2).sum((0, 1)))

# one-dimensional model
L, n0, m0 = 5.45, 0.075, 0.02
k = 2*pi/L
nn = lambda x: n0*(1 + .4*np.cos(2*k*x + .6))
dnn = lambda x: -.8*k*n0*np.sin(2*k*x + .6)
out("L, k", [L, k], "bohr, 1/bohr"); out("n0, m0", [n0, m0], "bohr^-3")

def e1(kind, st, x):
    n, dn, m, dm = st(x)
    gn, gm = np.zeros((3, x.size)), np.zeros((3, 3, x.size))
    gn[0], gm[:, 0] = dn, dm
    return e3(kind, n, gn, m, gm)

def args1(kind, st, x, sig):       # sig = sgn(m.m') selects the SF branch
    n, dn, m, dm = st(x)
    G = (m*dm).sum(0)/norm(m) if kind == 'P' else sig*norm(dm)
    return (n, norm(m), dn*dn, dn*G, G*G), G

def flux(kind, st, x, sig):        # rows: I, then J (one row for P, three for SF)
    n, dn, m, dm = st(x)
    a, G = args1(kind, st, x, sig)
    Fnn, Fnm, Fmm = dF(a, 2), dF(a, 3), dF(a, 4)
    J = 2*Fmm*G + Fnm*dn if kind == 'P' else 2*Fmm*dm + Fnm*dn*dm/G
    return np.vstack([2*Fnn*dn + Fnm*G, J])

def fields(kind, st, x, sig=1., h=2e-3):
    a, _ = args1(kind, st, x, sig)
    mh = st(x)[2]/a[1]
    d = d4(lambda y: flux(kind, st, y, sig), x, h)
    B = mh*(dF(a, 1) - d[1]) if kind == 'P' else mh*dF(a, 1) - d[1:]
    return dF(a, 0) - d[0], B

def gl(a, b, npt=40):
    t, w = np.polynomial.legendre.leggauss(npt)
    return (a + b)/2 + (b - a)/2*t, (b - a)/2*w

def pfun(st):
    return lambda x: (st(x)[2]*st(x)[3]).sum(0)

def panels(st):
    p, g = pfun(st), np.linspace(.3, .3 + L, 400)
    v = p(g)
    r = [brentq(lambda y: p(np.array([y]))[0], g[i], g[i + 1], xtol=1e-14, rtol=1e-14)
         for i in range(399) if v[i]*v[i + 1] < 0]
    return list(zip(r, r[1:] + [r[0] + L]))

def energy(kind, st):
    return sum(gl(a, b)[1] @ e1(kind, st, gl(a, b)[0]) for a, b in panels(st))

# 2. collinear limit of the field
sw, dsw = (lambda x: m0*np.cos(k*x)), (lambda x: -m0*k*np.sin(k*x))
col = lambda x: (nn(x), dnn(x), u[:, None]*sw(x), u[:, None]*dsw(x))
def libcol(x):
    z = 0*x
    return lib(nn(x), sw(x), np.array([dnn(x), z, z]), np.array([dsw(x), z, z]))
xs = np.array([.4, .9, 1.9, 2.3, 3.2])
Bcol = libcol(xs)[1] - d4(lambda y: 2*libcol(y)[3]*dsw(y) + libcol(y)[2]*dnn(y), xs, 2e-3)
for kind in ('P', 'SF'):
    B = fields(kind, col, xs, np.sign(sw(xs)*dsw(xs)))[1]
    assert np.allclose(B, u[:, None]*Bcol, atol=1e-6)
    out("collinear x=0.9: u.B " + kind, u @ B[:, 1], "Ha")
out("collinear x=0.9: B libxc", [Bcol[1], Bcol[1]*EV], "Ha, eV")

# 3. functional derivative on a noncollinear texture
tex = lambda x: (nn(x), dnn(x), m0*np.array([np.cos(k*x), .6*np.sin(k*x), .4 + 0*x]),
                 m0*k*np.array([-np.sin(k*x), .6*np.cos(k*x), 0*x]))
var = lambda x: (.01*np.cos(2*k*x + 1.1), -.02*k*np.sin(2*k*x + 1.1),
                 m0*np.array([.5*np.cos(k*x + .3), .4*np.sin(k*x + 1) + .2, .3 + .5*np.cos(2*k*x + .5)]),
                 m0*k*np.array([-.5*np.sin(k*x + .3), .4*np.cos(k*x + 1), -np.sin(2*k*x + .5)]))
shifted = lambda lam: (lambda x: tuple(a + lam*b for a, b in zip(tex(x), var(x))))
pan = panels(tex)
out("texture: sheets at x", [a for a, b in pan], "bohr")
out("texture: E_P, E_SF", [energy('P', tex), energy('SF', tex)], "Ha/bohr^2")
for kind in ('P', 'SF'):
    bulk = sheet = move = 0
    for a, b in pan:
        x, w = gl(a, b)
        sig = np.sign(pfun(tex)(x[20:21])[0])
        v, B = fields(kind, tex, x, sig)
        bulk += w @ (v*var(x)[0] + (B*var(x)[2]).sum(0))
        if kind == 'SF':
            y, pm = np.array([a, b]), np.array([-1., 1.])
            fl, dv, t = flux(kind, tex, y, sig), var(y), tex(y)
            sheet += pm @ (fl[0]*dv[0] + (fl[1:]*dv[2]).sum(0))
            dx = -((dv[2]*t[3]).sum(0) + (t[2]*dv[3]).sum(0))/d4(pfun(tex), y, 2e-3)
            move += pm @ (F(*args1(kind, tex, y, sig)[0])*dx)
    fd = d4(lambda lam: energy(kind, shifted(lam)), 0., 1e-3)
    assert abs(bulk + sheet + move - fd) < 1e-9
    out("dE/dlam %s: finite diff, bulk" % kind, [fd, bulk], "Ha/bohr^2")
out("dE/dlam SF: flux sheet, moving sheet", [sheet, move], "Ha/bohr^2")
assert abs(move) > 1e-7            # the moving-surface term is really needed
y0 = np.array([pan[0][0]])
out("SF jump e(+)-e(-) at first sheet", F(*args1('SF', tex, y0, 1.)[0]) - F(*args1('SF', tex, y0, -1.)[0]), "Ha/bohr^3")

# 4. torque from local rotations
def rotated(st, ax, th, dth, lam):
    e = ax[:, None]
    def new(x):
        n, dn, m, dm = st(x)
        c, sn = np.cos(lam*th(x)), np.sin(lam*th(x))
        R = lambda v: v*c + cross(e, v)*sn + e*(e*v).sum(0)*(1 - c)
        return n, dn, R(m), R(dm) + lam*dth(x)*cross(e, R(m))
    return new
ax = np.ones(3)/np.sqrt(3)
th = lambda x: np.cos(2*k*x + .2) + np.sin(k*x + .7)
dth = lambda x: -2*k*np.sin(2*k*x + .2) + k*np.cos(k*x + .7)
assert abs(energy('P', rotated(tex, ax, th, dth, .7)) - energy('P', tex)) < 1e-13
tb = ts = 0
net_b, net_s = np.zeros(3), np.zeros(3)
for a, b in pan:
    x, w = gl(a, b)
    sig = np.sign(pfun(tex)(x[20:21])[0])
    tau = cross(tex(x)[2], fields('SF', tex, x, sig)[1])
    y, pm = np.array([a, b]), np.array([-1., 1.])
    mJ = cross(tex(y)[2], flux('SF', tex, y, sig)[1:])
    tb += w @ (th(x)*(ax @ tau)); ts += pm @ (th(y)*(ax @ mJ))
    net_b += tau @ w; net_s += mJ @ pm
fd = d4(lambda lam: energy('SF', rotated(tex, ax, th, dth, lam)), 0., 1e-3)
assert abs(fd - tb - ts) < 1e-9 and np.all(abs(net_b + net_s) < 1e-10)
out("rotation SF: finite diff, bulk, sheets", [fd, tb, ts], "Ha/bohr^2")
out("net torque z SF: bulk, sheets", [net_b[2], net_s[2]], "Ha/bohr^2")
x1 = np.array([.7])
out("SF torque at x=0.7", cross(tex(x1)[2], fields('SF', tex, x1, -1.)[1])[:, 0], "Ha/bohr^3")
mp, mz = m0*np.sin(pi/6), m0*np.cos(pi/6)
cone = lambda x: (n0 + 0*x, 0*x, np.array([mp*np.cos(k*x), mp*np.sin(k*x), mz + 0*x]),
                  k*mp*np.array([-np.sin(k*x), np.cos(k*x), 0*x]))
xg = np.arange(64)*L/64
fd = d4(lambda lam: L*e1('SF', rotated(cone, np.array([1., 0, 0]), lambda x: np.sin(k*x),
                                       lambda x: k*np.cos(k*x), lam), xg).mean(), 0., 1e-3)
Fmm = dF((n0, m0, 0., 0., (k*mp)**2), 4)
assert abs(fd + Fmm*k*k*mz*mp*L) < 1e-10
out("cone: m_perp, m_z", [mp, mz], "bohr^-3"); out("cone: F_mm", Fmm, "Ha bohr^5")
out("cone: 2F_mm q^2 mz mp; dE/dlam", [2*Fmm*k*k*mz*mp, fd], "Ha/bohr^3; Ha/bohr^2")
out("cone: e_SF - e_P", e1('SF', cone, x1) - e1('P', cone, x1), "Ha/bohr^3")

# 5. nearly collinear node
g, xn = m0*k, np.array([L/4])
nN, dN = nn(L/4), dnn(L/4)
node = lambda eps: (lambda x: (nn(x), dnn(x), np.array([eps + 0*x, 0*x, sw(x)]),
                               np.array([0*x, 0*x, dsw(x)])))
acol = lambda x: (nn(x), sw(x), dnn(x)**2, dnn(x)*dsw(x), dsw(x)**2)
def dE(kind, eps):
    br = [0.] + [b for b in eps/g*2.**np.arange(-2, 20) if b < L/4] + [L/4]
    tot = 0
    for a, b in zip(br[:-1], br[1:]):
        y, w = gl(a, b, 20)
        for x in (L/4 + y, L/4 - y, 3*L/4 + y, 3*L/4 - y):
            tot += w @ (e1(kind, node(eps), x) - F(*acol(x)))
    return tot
uu, wu = gl(-pi/2, pi/2)
C = wu @ ((F(nN, 0., dN**2, dN*g*np.sin(uu), (g*np.sin(uu))**2)
           - F(nN, 0., dN**2, dN*g, g*g))/np.cos(uu)**2)/g
y, w = gl(0, L/4)
K = sum(w @ (dF(acol(x), 1)/(2*sw(x))) for x in (L/4 + y, L/4 - y, 3*L/4 + y, 3*L/4 - y))
ea, eb = 2e-3*m0, 1e-3*m0
Cn = 2*dE('P', eb)/eb - dE('P', ea)/ea          # Richardson in eps
Kn = 2*dE('SF', eb)/eb**2 - dE('SF', ea)/ea**2
assert abs(Cn/(2*C) - 1) < 1e-4 and abs(Kn/K - 1) < 1e-4
out("node: n, n', g", [nN, dN, g], "bohr^-3, bohr^-4, bohr^-4")
out("node: C per node; 2C; quadrature", [C, 2*C, Cn], "Ha bohr")
out("node: K formula; quadrature", [K, Kn], "Ha bohr^4")
a0 = (nN, 0., dN**2, 0., 0.)
lim = -g*g*(2*dF(a0, 4) + dN**2*d2F(a0, 3, 3))
out("node: F_mm, F_nm,nm at s=0", [dF(a0, 4), d2F(a0, 3, 3)], "Ha bohr^5, Ha bohr^13")
out("node: limit eps*B_x P", lim, "Ha bohr^-3")
Fs_node = libcol(xn)[1][0]
out("node: collinear F_s (libxc)", Fs_node, "Ha")
for rel in (1e-2, 1e-3):
    eps = rel*m0
    BP = fields('P', node(eps), xn, h=.01*eps/g)[1][0, 0]
    BR, BL = (fields('SF', node(eps), xn, sg)[1][0, 0] for sg in (1., -1.))
    assert abs(BR + Fs_node) < 5*eps + 1e-6 and abs(BL - Fs_node) < 5*eps + 1e-6
    out("eps=%.0e: B_x P, SF left, SF right" % eps, [BP, BL, BR], "Ha")
    out("eps=%.0e: dE P, dE SF" % eps, [dE('P', eps), dE('SF', eps)], "Ha/bohr^2")
assert abs(eps*BP/lim - 1) < 1e-4

# 6. hedgehog m = s(r) r_hat, uniform density
gh, R = .02, 1.5
def hedge(r, lam=0.):              # s/r and s'
    a, b = gh*np.exp(-r*r/(2*R*R)), lam*gh*np.exp(-r*r)
    return a + b, a*(1 - r*r/R**2) + b*(1 - 2*r*r)
def Bh(kind, r):
    def ar(y):
        q, d = hedge(y)
        return (n0 + 0*y, q*y, 0*y, 0*y, d*d + (2*q*q if kind == 'SF' else 0))
    Kf = lambda y: 2*dF(ar(y), 4)*hedge(y)[1]
    extra = 4*dF(ar(r), 4)*hedge(r)[0]/r if kind == 'SF' else 0
    return dF(ar(r), 1) - d4(Kf, r, 2e-3) - 2*Kf(r)/r + extra
r, w = gl(0, 6, 80)
def Eh(kind, lam):
    q, d = hedge(r, lam)
    gm = np.zeros((3, 3, r.size)); gm[0, 0] = gm[1, 1] = q; gm[2, 2] = d
    return w @ (4*pi*r*r*e3(kind, n0 + 0*r, np.zeros((3, r.size)), np.array([0*r, 0*r, q*r]), gm))
for kind in ('P', 'SF'):
    fd = d4(lambda lam: Eh(kind, lam), 0., 1e-2)
    an = w @ (4*pi*r**3*gh*np.exp(-r*r)*Bh(kind, r))
    assert abs(fd - an) < 1e-9
    out("hedgehog dE/dlam %s: fd, field" % kind, [fd, an], "Ha")
rr = np.array([1e-3, 2e-3])
Fh = dF((n0, 0., 0., 0., gh*gh), 4)
assert abs(rr[0]*Bh('P', rr)[0]/(-4*gh*Fh) - 1) < 1e-4
assert abs(Bh('SF', rr)[1]/Bh('SF', rr)[0] - 2) < 1e-4
out("hedgehog: g, R, F_mm", [gh, R, Fh], "bohr^-4, bohr, Ha bohr^5")
out("hedgehog: -4gF_mm; B_SF/r", [-4*gh*Fh, Bh('SF', rr)[0]/rr[0]], "Ha bohr; Ha/bohr")
out("hedgehog r=1e-3: B_P, B_SF", [Bh('P', rr)[0], Bh('SF', rr)[0]], "Ha")

# 7. second order around m = 0
n, gn, m = .06, np.array([.04, .01, -.02]), np.array([.010, .005, .015])
gm = np.array([[.02, 0, .01], [-.015, .01, 0], [.005, .02, -.01]])
out("closed shell: n, grad n, m", [n, *gn, *m], "a.u.")
out("grad m rows", gm.ravel(), "bohr^-4")
w, lam, a0 = gm @ gn, 3e-3, (n, 0., gn @ gn, 0., 0.)
mh = m/norm(m)
Q = sum(F(n, lam*m[a], gn @ gn, lam*w[a], lam**2*gm[a] @ gm[a]) - F(*a0) for a in range(3))/lam**2
defect = {'P': -dF(a0, 4)*((gm**2).sum() - norm(mh @ gm)**2) - .5*d2F(a0, 3, 3)*(w @ w - (mh @ w)**2),
          'SF': d2F(a0, 1, 3)*(np.sign(m @ w)*norm(m)*norm(w) - m @ w)}
out("F_mm, F_nm,nm, F_s,nm", [dF(a0, 4), d2F(a0, 3, 3), d2F(a0, 1, 3)], "a.u.")
out("w; m.w; |m||w|", [*w, m @ w, norm(m)*norm(w)], "a.u.")
out("isotropic second order Q", Q, "Ha/bohr^3")
for kind in ('P', 'SF'):
    num = (e3(kind, np.array([n]), gn[:, None], lam*m[:, None], lam*gm[:, :, None])[0] - F(*a0))/lam**2 - Q
    assert abs(num/defect[kind] - 1) < 1e-4
    out("defect %s: numerical, formula" % kind, [num, defect[kind]], "Ha/bohr^3")
print("ALL CHECKS PASSED")
```

Output:

```
L, k = 5.45 1.15288 bohr, 1/bohr
n0, m0 = 0.075 0.02 bohr^-3
collinear x=0.9: u.B P = -0.0524278 Ha
collinear x=0.9: u.B SF = -0.0524278 Ha
collinear x=0.9: B libxc = -0.0524278 -1.42663 Ha, eV
texture: sheets at x = 1.3625 2.725 4.0875 5.45 bohr
texture: E_P, E_SF = -0.152154 -0.152233 Ha/bohr^2
dE/dlam P: finite diff, bulk = -0.00290659 -0.00290659 Ha/bohr^2
dE/dlam SF: finite diff, bulk = -0.00296381 -0.0030102 Ha/bohr^2
dE/dlam SF: flux sheet, moving sheet = -6.88942e-05 0.000115283 Ha/bohr^2
SF jump e(+)-e(-) at first sheet = 0.000250968 Ha/bohr^3
rotation SF: finite diff, bulk, sheets = -5.5059e-05 -0.000175045 0.000119986 Ha/bohr^2
net torque z SF: bulk, sheets = 0.000386975 -0.000386975 Ha/bohr^2
SF torque at x=0.7 = -5.15681e-05 -6.93965e-05 0.000164349 Ha/bohr^3
cone: m_perp, m_z = 0.01 0.0173205 bohr^-3
cone: F_mm = -0.149596 Ha bohr^5
cone: 2F_mm q^2 mz mp; dE/dlam = -6.88775e-05 0.000187691 Ha/bohr^3; Ha/bohr^2
cone: e_SF - e_P = -1.99155e-05 Ha/bohr^3
node: n, n', g = 0.0502399 0.0390578 0.0230576 bohr^-3, bohr^-4, bohr^-4
node: C per node; 2C; quadrature = 0.0134791 0.0269582 0.0269583 Ha bohr
node: K formula; quadrature = -3.75772 -3.75772 Ha bohr^4
node: F_mm, F_nm,nm at s=0 = -0.214637 34.5405 Ha bohr^5, Ha bohr^13
node: limit eps*B_x P = 0.00020021 Ha bohr^-3
node: collinear F_s (libxc) = -0.0084595 Ha
eps=2e-04: B_x P, SF left, SF right = 1.00058 -0.00888541 0.00803393 Ha
eps=2e-04: dE P, dE SF = 5.15991e-06 -1.50446e-07 Ha/bohr^2
eps=2e-05: B_x P, SF left, SF right = 10.0105 -0.00850208 0.00841693 Ha
eps=2e-05: dE P, dE SF = 5.36851e-07 -1.50322e-09 Ha/bohr^2
hedgehog dE/dlam P: fd, field = -0.00292673 -0.00292673 Ha
hedgehog dE/dlam SF: fd, field = -0.0039175 -0.0039175 Ha
hedgehog: g, R, F_mm = 0.02 1.5 -0.133133 bohr^-4, bohr, Ha bohr^5
hedgehog: -4gF_mm; B_SF/r = 0.0106507 -0.0397493 Ha bohr; Ha/bohr
hedgehog r=1e-3: B_P, B_SF = 10.6506 -3.97493e-05 Ha
closed shell: n, grad n, m = 0.06 0.04 0.01 -0.02 0.01 0.005 0.015 a.u.
grad m rows = 0.02 0 0.01 -0.015 0.01 0 0.005 0.02 -0.01 bohr^-4
F_mm, F_nm,nm, F_s,nm = -0.170888 17.2041 6.79214 a.u.
w; m.w; |m||w| = 0.0006 -0.0005 0.0006 1.25e-05 1.84255e-05 a.u.
isotropic second order Q = -0.000465119 Ha/bohr^3
defect P: numerical, formula = 0.000145633 0.000145633 Ha/bohr^3
defect SF: numerical, formula = 4.02469e-05 4.0247e-05 Ha/bohr^3
ALL CHECKS PASSED
```
